# Maximum supersaturation on a Burton-Cabrera-Frank terrace, derived two ways: test program

```python
"""Midpoint supersaturation of a terrace between two steps (BCF model).

Result under test, for D n'' + J - n/tau = 0 with n = n_eq at both steps:
    S_max - 1 = (J/J_eq - 1) * (1 - 1/cosh(u)),   u = L/(2*lam)
n: adatom density, J: arrival flux, D: diffusion coefficient,
tau: time to desorption, lam = sqrt(D*tau), J_eq = n_eq/tau,
L: step spacing, S = n/n_eq. SI units inside, practical units printed.
The example is 4H-SiC step-flow epitaxy with rough or round parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

NM = 1e-9
EV = const.e


def solve_terrace(L, D, tau, J, n_eq, drift=0.0, d_left=0.0, d_right=0.0,
                  cells=1000):
    """Finite differences; d_left, d_right are kinetic lengths D/k of edges."""
    x = np.linspace(-L / 2, L / 2, cells + 1)
    dx = L / cells
    band = np.zeros((3, cells + 1))
    band[0, 2:] = D / dx**2 + drift / (2 * dx)
    band[1, :] = -2 * D / dx**2 - 1 / tau
    band[2, :-2] = D / dx**2 - drift / (2 * dx)
    rhs = np.full(cells + 1, -J)
    for end, length in ((0, d_left), (-1, d_right)):
        if length == 0:
            band[1, end] = 1.0
            rhs[end] = n_eq
        else:
            assert drift == 0
            # balance of the half cell next to a step with slow attachment
            band[1, end] = -2 * D / dx**2 - 2 * D / (length * dx) - 1 / tau
            rhs[end] = -J - 2 * D * n_eq / (length * dx)
            if end == 0:
                band[0, 1] = 2 * D / dx**2
            else:
                band[2, -2] = 2 * D / dx**2
    return x, solve_banded((1, 1), band, rhs)


def numeric_excess(L, D, tau, J, n_eq, **options):
    x, n = solve_terrace(L, D, tau, J, n_eq, **options)
    return n.max() / n_eq - 1


def excess_formula(L, lam, J, J_eq):
    return (J / J_eq - 1) * (1 - 1 / np.cosh(L / (2 * lam)))


def exponent_formula(u):
    return u / (np.tanh(u / 2) * np.cosh(u))


# Inputs of the example
T = 1873.0
pressure_torr = 3e-4
J = 6e16 * 1e4
lam = 30 * NM
a = 0.308 * NM
h = 0.252 * NM
hop_barrier = 1.2 * EV
attempt_rate = 1e13
edge_energy = 0.5 * EV / NM
extra_edge_barrier = 0.3 * EV
sublimation_energy = 5.5 * EV

kT = const.k * T
mass = 28.0855 * const.atomic_mass
pressure = pressure_torr * const.torr
J_eq = pressure / np.sqrt(2 * np.pi * mass * kT)
D = a**2 * attempt_rate / 4 * np.exp(-hop_barrier / kT)
tau = lam**2 / D
n_eq = J_eq * tau
area = np.sqrt(3) / 2 * a**2
omega = area * h

print(f"temperature {T:.0f} K; Si pressure {pressure_torr:.1e} Torr")
print(f"arrival flux J {J/1e4:.3e} cm^-2 s^-1")
print(f"equilibrium flux J_eq {J_eq/1e4:.3e} cm^-2 s^-1")
print(f"wide-terrace limit J/J_eq {J/J_eq:.4f}")
print(f"diffusion length {lam/NM:.1f} nm; bilayer height {h/NM:.3f} nm")
print(f"lattice constant a {a/NM:.3f} nm; kT {kT/EV:.4f} eV")
print(f"hop barrier {hop_barrier/EV:.2f} eV; attempts {attempt_rate:.1e} s^-1")
print(f"D {D*1e4:.3e} cm^2/s; tau {tau*1e6:.3f} us")
print(f"area per pair {area/NM**2:.5f} nm^2; volume {omega/NM**3:.5f} nm^3")

# Maximum, its position, growth rate and local exponent for four miscuts
print("miscut(deg)  L(nm)  u  S_max-1  exponent p  R(um/h)")
angles = [4.0, 1.0, 0.2, 0.05]
spacing, excess, rate, measured_p = {}, {}, {}, []
for angle in angles:
    L = h / np.tan(np.radians(angle))
    u = L / (2 * lam)
    x, n = solve_terrace(L, D, tau, J, n_eq)
    top = n.max() / n_eq - 1
    s = excess_formula(L, lam, J, J_eq)
    assert abs(top / s - 1) < 5e-5
    assert abs(x[n.argmax()]) < 0.002 * L
    R_numeric = omega * np.trapezoid(J - n / tau, x) / L \
        if hasattr(np, "trapezoid") else omega * np.trapz(J - n / tau, x) / L
    R = omega * (J - J_eq) * np.tanh(u) / u
    assert abs(R_numeric / R - 1) < 1e-4
    from_rate = R_numeric / (omega * J_eq) * u * np.tanh(u / 2)
    assert abs(from_rate / top - 1) < 2e-4
    f = 1.01
    p = np.log(numeric_excess(L * f, D, tau, J, n_eq)
               / numeric_excess(L / f, D, tau, J, n_eq)) / (2 * np.log(f))
    assert abs(p - exponent_formula(u)) < 2e-3
    # lam changed through D alone: exponent must be the opposite one
    q = np.log(numeric_excess(L, D * f**2, tau, J, n_eq)
               / numeric_excess(L, D / f**2, tau, J, n_eq)) / (2 * np.log(f))
    assert abs(q + exponent_formula(u)) < 2e-3
    measured_p.append(p)
    spacing[angle], excess[angle], rate[angle] = L, s, R
    print(f"{angle:.2f}  {L/NM:.2f}  {u:.4f}  {s:.4e}  "
          f"{exponent_formula(u):.4f}  {R*3600*1e6:.3f}")
assert all(2 > b > c > 0 for b, c in zip(measured_p, measured_p[1:]))

# Below equilibrium the midpoint is a minimum
x, n = solve_terrace(spacing[0.2], D, tau, 0.8 * J_eq, n_eq)
assert abs(x[n.argmin()]) < 0.002 * spacing[0.2] and n.min() < n_eq

# Linear dependence on flux, and the narrow-terrace limit
L = spacing[0.2]
u = L / (2 * lam)
slope1 = (numeric_excess(L, D, tau, 2 * J, n_eq)
          - numeric_excess(L, D, tau, J, n_eq)) / J
slope2 = (numeric_excess(L, D, tau, 5 * J, n_eq)
          - numeric_excess(L, D, tau, 2 * J, n_eq)) / (3 * J)
assert abs(slope1 / slope2 - 1) < 1e-6
assert abs(slope1 * J_eq / (1 - 1 / np.cosh(u)) - 1) < 5e-5
narrow = spacing[4.0]
quadratic = (J - J_eq) * narrow**2 / (8 * D * n_eq)
assert abs(numeric_excess(narrow, D, tau, J, n_eq) / quadratic - 1) < 3e-3
overshoot = (J / J_eq - 1) * u**2 / 2 / excess[0.2]
print(f"0.2 deg: quadratic law / full result {overshoot:.3f}")
print(f"0.2 deg: S_max-1 at doubled J {excess_formula(L,lam,2*J,J_eq):.4f}")

# Random walk from the midpoint: chance to desorb before reaching a step
rng = np.random.default_rng(7)
half_width, walkers = 20, 40000
leave_chance = u**2 / (2 * half_width**2)
position = np.zeros(walkers, dtype=int)
desorbed = 0
while position.size:
    leaves = rng.random(position.size) < leave_chance
    desorbed += leaves.sum()
    position = position[~leaves]
    position = position + 2 * rng.integers(0, 2, position.size) - 1
    position = position[np.abs(position) < half_width]
walk = desorbed / walkers
assert abs(walk - (1 - 1 / np.cosh(u))) < 0.012  # sampling and lattice error
print(f"0.2 deg: desorption chance, walk {walk:.4f}, "
      f"formula {1-1/np.cosh(u):.4f}")

# Doubling lam by different routes
via_D = numeric_excess(L, 4 * D, tau, J, n_eq)
via_tau = numeric_excess(L, D, 4 * tau, J, n_eq)
via_both = numeric_excess(L, D, 4 * tau, J, 4 * n_eq)
assert via_D < excess[0.2] < via_tau
assert abs(via_both / via_D - 1) < 1e-6
print("0.2 deg, lam doubled, S_max-1:")
print(f"  by D alone {via_D:.4f}")
print(f"  by tau, fixed D and n_eq {via_tau:.4f}")
print(f"  by tau, fixed D and J_eq {via_both:.4f}")
for trial in (10 * NM, 100 * NM):
    print(f"0.2 deg, lam {trial/NM:.0f} nm, fixed J and J_eq: S_max-1 "
          f"{excess_formula(L, trial, J, J_eq):.4f}")

# Same growth rate as at 4 degrees, reached on the 0.2 degree surface
J_needed = J_eq + rate[4.0] / omega * u / np.tanh(u)
s_same_rate = rate[4.0] / (omega * J_eq) * u * np.tanh(u / 2)
assert abs(numeric_excess(L, D, tau, J_needed, n_eq) / s_same_rate - 1) < 5e-5
print(f"0.2 deg at the 4 deg growth rate: J {J_needed/1e4:.3e} cm^-2 s^-1")
print(f"  S_max-1 {s_same_rate:.4f}")

# Four-bilayer bunches at 4 degrees
L_bunch = 4 * spacing[4.0]
s_bunch = excess_formula(L_bunch, lam, J, J_eq)
print(f"4 deg, four-bilayer bunches: L {L_bunch/NM:.2f} nm, "
      f"S_max-1 {s_bunch:.4e}")
print(f"  ratio to unbunched {s_bunch/excess[4.0]:.2f}")


# Disc nucleus on the terrace
def nucleus(S, edge):
    drive = kT * np.log(S)
    return np.pi * edge**2 * area / drive, edge * area / drive


barrier, radius = nucleus(1 + excess[0.2], edge_energy)
search = minimize_scalar(
    lambda r: -(2 * np.pi * r * NM * edge_energy
                - np.pi * (r * NM)**2 * kT * np.log(1 + excess[0.2]) / area)
    / kT, bounds=(0, 10 * radius / NM), method="bounded")
assert abs(-search.fun * kT / barrier - 1) < 1e-6
assert abs(search.x * NM / radius - 1) < 1e-3
prefactor = D * n_eq**2
print(f"edge energy {edge_energy*NM/EV:.2f} eV/nm; nucleation prefactor "
      f"{prefactor/1e4:.2e} cm^-2 s^-1")
print("miscut(deg)  barrier(kT)  radius(nm)  nuclei per L^2 per layer")
for angle in angles:
    barrier, radius = nucleus(1 + excess[angle], edge_energy)
    count = prefactor * np.exp(-barrier / kT) * spacing[angle]**2 \
        * h / rate[angle]
    print(f"{angle:.2f}  {barrier/kT:.1f}  {radius/NM:.2f}  {count:.1e}")
barrier, radius = nucleus(1 + excess[0.2], edge_energy)
print(f"0.2 deg nucleation rate "
      f"{prefactor*np.exp(-barrier/kT)/1e4:.1e} cm^-2 s^-1")

# Widest terrace for one nucleus per cm^2 per hour
allowed_rate = 1e4 / 3600
allowed_barrier = np.log(prefactor / allowed_rate)
print(f"barrier for 1 nucleus per cm^2 per hour {allowed_barrier:.2f} kT")
for edge in (edge_energy, 2 * edge_energy):
    S_c = np.exp(np.pi * edge**2 * area / (kT**2 * allowed_barrier))
    assert S_c < J / J_eq
    L_c = 2 * lam * np.arccosh((J / J_eq - 1) / (J / J_eq - S_c))
    assert abs(numeric_excess(L_c, D, tau, J, n_eq) / (S_c - 1) - 1) < 5e-5
    print(f"edge {edge*NM/EV:.1f} eV/nm: S_c {S_c:.4f}, L_c {L_c/NM:.1f} nm, "
          f"least miscut {np.degrees(np.arctan(h/L_c)):.3f} deg")

# Step motion and coverage
velocity = rate[0.2] * L / h
peclet = velocity * L / D
moving = numeric_excess(L, D, tau, J, n_eq, drift=0.1 * D / L)
still = numeric_excess(L, D, tau, J, n_eq)
assert peclet < 0.1 and abs(moving / still - 1) < 1e-3
print(f"0.2 deg: step speed {velocity/NM:.1f} nm/s, v*L/D {peclet:.2e}")
print(f"  change of S_max-1 if v*L/D were 0.1: {moving/still-1:.1e}")
print(f"adatom coverage at midpoint, 0.2 deg "
      f"{n_eq*(1+excess[0.2])*area:.2e}")

# Slow attachment: check the solver, then a barrier at the descending edge
d = a * (np.exp(extra_edge_barrier / kT) - 1)
both = numeric_excess(L, D, tau, J, n_eq, d_left=d, d_right=d)
closed = (J / J_eq - 1) * (1 - 1 / (np.cosh(u) + d / lam * np.sinh(u)))
assert abs(both / closed - 1) < 5e-5
print(f"extra edge barrier {extra_edge_barrier/EV:.2f} eV: "
      f"kinetic length {d/NM:.2f} nm")
for angle in (4.0, 0.2):
    x, n = solve_terrace(spacing[angle], D, tau, J, n_eq, d_right=d)
    factor = (n.max() / n_eq - 1) / excess[angle]
    assert factor > 1 and x[n.argmax()] > 0
    print(f"  {angle:.1f} deg: S_max-1 times {factor:.3f}, "
          f"peak at x/L {x[n.argmax()]/spacing[angle]:.3f}")

# Cooler surface: only the equilibrium flux is changed
T_cool = T - 50
p_cool = pressure * np.exp(-sublimation_energy / const.k
                           * (1 / T_cool - 1 / T))
J_eq_cool = p_cool / np.sqrt(2 * np.pi * mass * const.k * T_cool)
print(f"{T_cool:.0f} K (sublimation {sublimation_energy/EV:.1f} eV): "
      f"J_eq {J_eq_cool/1e4:.3e} cm^-2 s^-1")
print(f"  S_max-1: 4 deg {excess_formula(spacing[4.0],lam,J,J_eq_cool):.4e}, "
      f"0.2 deg {excess_formula(L,lam,J,J_eq_cool):.4f}")

print("every check passed")
```

It prints:

```
temperature 1873 K; Si pressure 3.0e-04 Torr
arrival flux J 6.000e+16 cm^-2 s^-1
equilibrium flux J_eq 4.595e+16 cm^-2 s^-1
wide-terrace limit J/J_eq 1.3058
diffusion length 30.0 nm; bilayer height 0.252 nm
lattice constant a 0.308 nm; kT 0.1614 eV
hop barrier 1.20 eV; attempts 1.0e+13 s^-1
D 1.400e-06 cm^2/s; tau 6.428 us
area per pair 0.08215 nm^2; volume 0.02070 nm^3
miscut(deg)  L(nm)  u  S_max-1  exponent p  R(um/h)
4.00  3.60  0.0601  5.5085e-04  1.9970  10.461
1.00  14.44  0.2406  8.6452e-03  1.9528  10.276
0.20  72.19  1.2032  1.3738e-01  1.2314  7.265
0.05  288.77  4.8128  3.0088e-01  0.0795  2.176
0.2 deg: quadratic law / full result 1.611
0.2 deg: S_max-1 at doubled J 0.7240
0.2 deg: desorption chance, walk 0.4493, formula 0.4492
0.2 deg, lam doubled, S_max-1:
  by D alone 0.0481
  by tau, fixed D and n_eq 0.6638
  by tau, fixed D and J_eq 0.0481
0.2 deg, lam 10 nm, fixed J and J_eq: S_max-1 0.2893
0.2 deg, lam 100 nm, fixed J and J_eq: S_max-1 0.0189
0.2 deg at the 4 deg growth rate: J 6.618e+16 cm^-2 s^-1
  S_max-1 0.1978
4 deg, four-bilayer bunches: L 14.42 nm, S_max-1 8.6195e-03
  ratio to unbunched 15.65
edge energy 0.50 eV/nm; nucleation prefactor 1.22e+17 cm^-2 s^-1
miscut(deg)  barrier(kT)  radius(nm)  nuclei per L^2 per layer
4.00  4497.6  462.14  0.0e+00
1.00  287.7  29.57  2.4e-121
0.20  19.2  1.98  3.5e-03
0.05  9.4  0.97  3.5e+03
0.2 deg nucleation rate 5.4e+08 cm^-2 s^-1
barrier for 1 nucleus per cm^2 per hour 47.53 kT
edge 0.5 eV/nm: S_c 1.0535, L_c 38.4 nm, least miscut 0.376 deg
edge 1.0 eV/nm: S_c 1.2317, L_c 125.7 nm, least miscut 0.115 deg
0.2 deg: step speed 578.2 nm/s, v*L/D 2.98e-04
  change of S_max-1 if v*L/D were 0.1: -6.6e-05
adatom coverage at midpoint, 0.2 deg 2.76e-04
extra edge barrier 0.30 eV: kinetic length 1.67 nm
  4.0 deg: S_max-1 times 1.731, peak at x/L 0.158
  0.2 deg: S_max-1 times 1.027, peak at x/L 0.011
1823 K (sublimation 5.5 eV): J_eq 1.829e+16 cm^-2 s^-1
  S_max-1: 4 deg 4.1070e-03, 0.2 deg 1.0243
every check passed
```
